# Counting O–H bonds in an oxide from integrated infrared absorption: test program

```python
"""
Result under test: for N oscillators per volume (reduced mass mu, effective
charge q along the light's polarization) in a host of constant index n,
    integral of alpha over wavenumber = N q^2 / (4 eps0 mu n c^2).
alpha: absorption coefficient (decay rate of intensity); wavenumber = 1/lambda.
Dielectric function: eps = n^2 + wp^2/(w0^2 - w^2 - i g w),
wp^2 = N q^2/(eps0 mu), g = damping rate, fields vary as exp(-i w t).
Reduced units in the general tests: w0 = 1, c = 1, eps0 = 1.
The example is a hydrogen-rich amorphous In-Ga-Zn-O film, rough parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def lorentz(w, n, wp2, g, w0=1.0):
    return n**2 + wp2 / (w0**2 - w**2 - 1j * g * w)


def integrate(f):
    """Integral from 0 to infinity, split around the line at w = 1."""
    edges = [0.0, 0.7, 1.0, 1.3, 3.0, np.inf]
    return sum(quad(f, a, b, epsabs=1e-13, epsrel=1e-9, limit=400)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def area(eps):
    """Integral of alpha = 2 w Im sqrt(eps) over w, no weak-line assumption."""
    return integrate(lambda w: 2 * w * np.sqrt(complex(eps(w))).imag)


# --- absorption from the equation of motion, integrated in time
n_host, damp, wp2_weak = 1.9, 0.12, 1e-4
for w in (0.9, 1.0, 1.1):
    period = 2 * np.pi / w
    start = 60 * period

    def motion(t, y):
        force = np.cos(w * t)
        return [y[1], force - damp * y[1] - y[0], force * y[1]]

    sol = solve_ivp(motion, (0, start + 10 * period), [0, 0, 0],
                    t_eval=[start, start + 10 * period],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    power = wp2_weak * (sol.y[2, 1] - sol.y[2, 0]) / (10 * period)
    alpha_time = power / (0.5 * n_host)
    alpha_index = 2 * w * np.sqrt(lorentz(w, n_host, wp2_weak, damp)).imag
    # remaining difference: index change of relative order wp2/(n^2 g)
    assert abs(alpha_time / alpha_index - 1) < 1e-3

# --- frequency integral of w*eps2, for light and heavy damping
for g in (0.05, 0.5, 2.0):
    value = integrate(lambda w: w * lorentz(w, n_host, 1.0, g).imag)
    assert abs(value / (np.pi / 2) - 1) < 1e-6

# --- total area at any strength, with n the background index
wp2_strong = 4.0
strong = area(lambda w: lorentz(w, n_host, wp2_strong, damp))
strong_ratio = strong / (np.pi * wp2_strong / (2 * n_host))
assert abs(strong_ratio - 1) < 1e-6
strong_index = np.sqrt(lorentz(1.0, n_host, wp2_strong, damp)).real
assert strong_index > 1.2 * n_host     # constant index fails pointwise here

# --- a Gaussian spread of site frequencies leaves the area unchanged
nodes, weights = np.polynomial.hermite_e.hermegauss(31)
weights = weights / weights.sum()
sites = 1 + 0.05 * nodes


def spread_eps(w):
    return n_host**2 + np.sum(weights * 0.05 / (sites**2 - w**2 - 0.03j * w))


spread_ratio = area(spread_eps) / (np.pi * 0.05 / (2 * n_host))
assert abs(spread_ratio - 1) < 1e-5

# --- local field: Clausius-Mossotti host plus bare oscillators
host_term = (n_host**2 - 1) / (n_host**2 + 2)


def cavity_eps(w):
    x = host_term + 0.05 / (3 * (1 - w**2 - 1j * damp * w))
    return (1 + 2 * x) / (1 - x)


local_gain = area(cavity_eps) / (np.pi * 0.05 / (2 * n_host))
assert abs(local_gain / ((n_host**2 + 2) / 3)**2 - 1) < 1e-5

# --- orientation average over the sphere
cosines, cw = np.polynomial.legendre.leggauss(12)
phi = np.arange(24) * 2 * np.pi / 24
ct, ph = np.meshgrid(cosines, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
bonds = np.array([st * np.cos(ph), st * np.sin(ph), ct])
tensor = np.einsum("iab,jab,a->ij", bonds, bonds, cw) / (2 * len(phi))
assert np.allclose(tensor, np.eye(3) / 3, atol=1e-12)
orient = tensor[0, 0]

# --- worked example (SI inside, engineering units in print)
density = 5e20 * 1e6
thick = 500e-9
nu0, width = 3300e2, 400e2
bond_charge = 0.5 * sc.e
m_ox = 15.995 * sc.atomic_mass
m_h = sc.m_p + sc.m_e
m_d = sc.physical_constants["deuteron mass"][0] + sc.m_e
mu = m_ox * m_h / (m_ox + m_h)
mu_d = m_ox * m_d / (m_ox + m_d)
q = bond_charge * np.sqrt(orient)
omega0 = 2 * np.pi * sc.c * nu0
wp2 = density * q**2 / (sc.epsilon_0 * mu)
strength, g_rel = wp2 / omega0**2, width / nu0


def film_eps(x):
    return lorentz(x, n_host, strength, g_rel)


area_num = 2 * np.pi * nu0**2 * area(film_eps)
area_formula = density * q**2 / (4 * sc.epsilon_0 * mu * n_host * sc.c**2)
assert abs(area_num / area_formula - 1) < 1e-6
factor = 4 * sc.epsilon_0 * mu * n_host * sc.c**2 / q**2
recovered = factor * area_num

index0 = np.sqrt(film_eps(1.0))
alpha_peak = 4 * np.pi * nu0 * index0.imag
assert abs(alpha_peak * np.pi * width / 2 / area_num - 1) < 1e-3
grid = np.linspace(0.5, 1.5, 20001)
index_shift = np.max(np.abs(np.sqrt(film_eps(grid)).real - n_host))
absorb_line = film_eps(grid).imag * grid
above = grid[absorb_line >= 0.5 * absorb_line.max()]
assert abs((above[-1] - above[0]) / g_rel - 1) < 2e-3   # grid spacing

# --- part of the area inside a finite window [low, high], low*high = nu0^2
span = 1200e2
high = span / 2 + np.sqrt(nu0**2 + span**2 / 4)
low = high - span
inside = quad(lambda x: x * film_eps(x).imag, low / nu0, high / nu0,
              points=[1.0], epsabs=0, epsrel=1e-9)[0]
window_part = inside / (np.pi * strength / 2)
assert abs(window_part - 2 / np.pi * np.arctan(span / width)) < 1e-7

# --- film on a thick substrate, from the boundary conditions
n_sub = 3.42


def log_trans(index, d):
    p = np.exp(2j * np.pi * nu0 * index * d)
    m = np.array([[-1, 1, 1, 0], [1, index, -index, 0],
                  [0, p, 1 / p, -1], [0, index * p, -index / p, -n_sub]])
    t = np.linalg.solve(m, np.array([1, 1, 0, 0], dtype=complex))[3]
    return np.log(abs(t)**2)


def film_ratio(d):
    loss = log_trans(n_host + 0j, d) - log_trans(index0, d)
    return loss / (alpha_peak * d)


thin_limit = 2 * n_host / (1 + n_sub)
# 0.1 nm film: corrections are of the order of its phase thickness
assert abs(film_ratio(1e-10) / thin_limit - 1) < 3e-3
film_factor = film_ratio(thick)

# --- free-carrier background (classical Drude; only a rough guide here,
#     since the mean free path is shorter than the electron wavelength)
carriers, mobility, mass = 1e17 * 1e6, 10e-4, 0.34 * sc.m_e
tau = mobility * mass / sc.e
sigma0 = carriers * sc.e * mobility


def drude_alpha(nu):
    w = 2 * np.pi * sc.c * nu
    eps = n_host**2 + 1j * sigma0 / (1 - 1j * w * tau) / (sc.epsilon_0 * w)
    return 2 * w / sc.c * np.sqrt(eps).imag


drude_formula = sigma0 / (n_host * sc.epsilon_0 * sc.c
                          * (1 + (omega0 * tau)**2))
assert abs(drude_alpha(nu0) / drude_formula - 1) < 2e-3

# --- anharmonicity: Morse oscillator, linear dipole, energies in units of
#     the anharmonic constant, length in units of the Morse range
anharm = 90e2
lam = nu0 / (2 * anharm) + 1
h = 0.03
y = np.arange(-1.5, 12, h)
k = np.arange(len(y))
diff = k[:, None] - k[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (1 - 2 * (np.abs(diff) % 2)) / safe**2) / h**2
levels, states = np.linalg.eigh(kinetic
                                + np.diag(lam**2 * (1 - np.exp(-y))**2))
moments = states.T @ (y * states[:, 0])
shares = (levels - levels[0]) * moments**2
assert abs((levels[1] - levels[0]) * anharm / nu0 - 1) < 1e-6
assert abs(shares.sum() - 1) < 1e-5

thermal = np.exp(-sc.h * sc.c * nu0 / (sc.k * 300))

print("GENERAL CHECKS (w0 = 1)")
show("strong line, wp^2/w0^2", wp2_strong)
show("strong line, index at centre (background 1.9)", strong_index)
show("strong line, area / formula", strong_ratio, "", 7)
show("spread of sites, area / formula", spread_ratio, "", 7)
print("EXAMPLE INPUTS (rough)")
show("O-H density", density / 1e6, "cm^-3")
show("film thickness", thick * 1e9, "nm")
show("background index", n_host)
show("band centre", nu0 / 100, "cm^-1")
show("band full width at half maximum", width / 100, "cm^-1")
show("bond charge", bond_charge / sc.e, "e")
print("EXAMPLE RESULTS")
show("orientation average of cos^2", orient)
show("effective charge q", q / sc.e, "e")
show("reduced mass O-H", mu / sc.atomic_mass, "u")
show("wp^2/w0^2", strength)
show("area by integration", area_num / 1e4, "cm^-2", 6)
show("area by formula", area_formula / 1e4, "cm^-2", 6)
show("conversion factor density/area", factor / 100, "cm^-1")
show("recovered density", recovered / 1e6, "cm^-3", 6)
show("sheet density", density * thick / 1e4, "cm^-2")
show("peak absorption coefficient", alpha_peak / 100, "cm^-1")
show("peak alpha*d", alpha_peak * thick)
show("peak decadic absorbance", alpha_peak * thick / np.log(10))
show("peak extinction index kappa", index0.imag)
show("largest index change across band", index_shift)
show("area ratio O-D / O-H if q were equal", mu / mu_d)
print("NEGLECTED EFFECTS")
show("density found / true if orientation ignored", orient)
show("area gain, bare charge with Lorentz local field", local_gain)
show("window lower edge", low / 100, "cm^-1")
show("window upper edge", high / 100, "cm^-1")
show("part of area inside window", window_part)
show("substrate index (silicon, rough)", n_sub)
show("film on substrate, peak -dlnT/(alpha d)", film_factor)
show("same ratio, very thin film", thin_limit)
show("carrier density", carriers / 1e6, "cm^-3")
show("carrier mobility", mobility * 1e4, "cm^2/Vs")
show("carrier mass", mass / sc.m_e, "electron masses")
show("Drude carrier absorption at band centre", drude_alpha(nu0) / 100, "cm^-1")
show("Drude carrier absorption at lower edge", drude_alpha(low) / 100, "cm^-1")
show("Drude carrier absorption at upper edge", drude_alpha(high) / 100, "cm^-1")
show("anharmonic constant (rough)", anharm / 100, "cm^-1")
show("strength share of fundamental, linear dipole", shares[1])
show("strength share of first overtone, linear dipole", shares[2])
show("area ratio, rigid oxygen / free O-H if q were equal", mu / m_h)
show("Boltzmann factor of first excited level, 300 K", thermal)
print("checks complete")
```

Printed output:

```
GENERAL CHECKS (w0 = 1)
strong line, wp^2/w0^2: 4
strong line, index at centre (background 1.9): 4.309
strong line, area / formula: 1
spread of sites, area / formula: 1
EXAMPLE INPUTS (rough)
O-H density: 5e+20 cm^-3
film thickness: 500 nm
background index: 1.9
band centre: 3300 cm^-1
band full width at half maximum: 400 cm^-1
bond charge: 0.5 e
EXAMPLE RESULTS
orientation average of cos^2: 0.3333
effective charge q: 0.2887 e
reduced mass O-H: 0.9481 u
wp^2/w0^2: 0.0001986
area by integration: 11233.3 cm^-2
area by formula: 11233.3 cm^-2
conversion factor density/area: 4.451e+16 cm^-1
recovered density: 5e+20 cm^-3
sheet density: 2.5e+16 cm^-2
peak absorption coefficient: 17.88 cm^-1
peak alpha*d: 0.0008939
peak decadic absorbance: 0.0003882
peak extinction index kappa: 0.0004311
largest index change across band: 0.0002295
area ratio O-D / O-H if q were equal: 0.53
NEGLECTED EFFECTS
density found / true if orientation ignored: 0.3333
area gain, bare charge with Lorentz local field: 3.497
window lower edge: 2754 cm^-1
window upper edge: 3954 cm^-1
part of area inside window: 0.7952
substrate index (silicon, rough): 3.42
film on substrate, peak -dlnT/(alpha d): 1.117
same ratio, very thin film: 0.8597
carrier density: 1e+17 cm^-3
carrier mobility: 10 cm^2/Vs
carrier mass: 0.34 electron masses
Drude carrier absorption at band centre: 13 cm^-1
Drude carrier absorption at lower edge: 15.84 cm^-1
Drude carrier absorption at upper edge: 10.34 cm^-1
anharmonic constant (rough): 90 cm^-1
strength share of fundamental, linear dipole: 0.9727
strength share of first overtone, linear dipole: 0.02574
area ratio, rigid oxygen / free O-H if q were equal: 0.9407
Boltzmann factor of first excited level, 300 K: 1.339e-07
checks complete
```
